# Dissolved-Hydrogen Supersaturation at a Surface Plating Electroless Copper: a numerical check

```python
"""Dissolved hydrogen at a surface plating electroless copper.

Result under test: S = c_b/c_sat + nu*v*delta/(V_m*D*c_sat), where
S      surface H2 concentration divided by solubility under 1 atm H2
c_b    bulk H2 concentration, c_sat solubility (mol/m3)
nu     H2 molecules released per Cu atom, v growth rate (m/s)
delta  diffusion-layer thickness (m), D diffusivity of H2 (m2/s)
V_m    molar volume of copper (m3/mol)
Supersaturation is S - 1. Material inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

# Inputs, converted to SI
um = 1e-6
hour = 3600.0
atm = const.atm
nu = 1.0
rate = 2.0 * um / hour
delta = 100.0 * um
V_m = 7.1e-6
D = 5.0e-9
c_sat = 0.80
temperature = 298.15
gamma = 0.07
p_vapour = 0.03 * atm
loading = 20.0             # plated area per bath volume, 1/m
D_copper = 5.0e-10         # complexed copper ion
c_copper = 40.0            # copper in the bath, mol/m3
D_warm, c_sat_warm = 8.0e-9, 0.70      # bath at 50 C
salt, salting = 0.5, 0.15              # mol/L and L/mol
hydrogen_in_film = 0.01                # H atoms kept per Cu atom

# Derived formulas
flux = nu * rate / V_m
rise = flux * delta / D
S = rise / c_sat
rate_threshold = V_m * D * c_sat / (nu * delta)
time_fill = c_sat / (loading * flux)
gas_fraction = 1.0 - 1.0 / S


def surface_series(t):
    """Surface concentration after plating starts, hydrogen-free bulk."""
    n = np.arange(1, 4001, 2)
    decay = np.exp(-n**2 * np.pi**2 * D * t / (4 * delta**2))
    return rise * (1 - 8 / np.pi**2 * np.sum(decay / n**2))


def evolve(t, source, bath_depth=None, cells=100):
    """Finite-volume diffusion; returns surface and bulk concentrations.

    bath_depth is bath volume per plated area; None keeps the bulk at zero.
    """
    h = delta / cells
    A = np.zeros((cells + 2, cells + 2))
    for i in range(cells - 1):
        k = D / h**2
        A[i, i] -= k
        A[i, i + 1] += k
        A[i + 1, i + 1] -= k
        A[i + 1, i] += k
    A[cells - 1, cells - 1] -= 2 * D / h**2
    A[cells - 1, cells] += 2 * D / h**2
    if bath_depth is not None:
        A[cells, cells - 1] = 2 * D / (h * bath_depth)
        A[cells, cells] = -2 * D / (h * bath_depth)
    A[0, cells + 1] = source / h
    state = expm(A * t)[:, -1]
    return state[0] + source * h / (2 * D), state[cells]


# Stoichiometry: Cu2+, HCHO, OH-, Cu, H2, HCOO-, H2O
composition = np.array([
    [1, 0, 0, 1, 0, 0, 0],       # Cu
    [0, 1, 0, 0, 0, 1, 0],       # C
    [0, 2, 1, 0, 2, 1, 2],       # H
    [0, 1, 1, 0, 0, 2, 1],       # O
    [2, 0, -1, 0, 0, -1, 0]])    # charge
with_h2 = np.array([-1, -2, -4, 1, 1, 2, 2])
without_h2 = np.array([-1, -1, -3, 1, 0, 1, 2])
assert not np.any(composition @ with_h2)
assert not np.any(composition @ without_h2)
free_reactions = 7 - np.linalg.matrix_rank(composition)
assert free_reactions == 2
assert with_h2[4] / with_h2[3] == nu

# Copper molar volume against atom counting in the fcc cell (4 atoms)
lattice = 0.361e-9
V_fcc = const.N_A * lattice**3 / 4
assert abs(V_fcc / V_m - 1) < 0.01      # inputs are rounded

# Steady state, transient and threshold against the diffusion model
steady_numeric = evolve(20.0, flux)[0]
assert abs(steady_numeric / rise - 1) < 1e-6
transient_error = max(abs(evolve(t, flux)[0] / surface_series(t) - 1)
                      for t in (0.1, 0.5, 2.0))
assert transient_error < 2e-3           # finite cell width
threshold_numeric = evolve(20.0, nu * rate_threshold / V_m)[0]
assert abs(threshold_numeric / c_sat - 1) < 1e-6
time_90 = brentq(lambda t: surface_series(t) - 0.9 * rise, 0.01, 20)

# Unstripped bath: the layer itself holds a fraction of a percent of H2
surface_full, bulk_full = evolve(time_fill, flux, 1 / loading)
assert abs(bulk_full / c_sat - 1) < 0.01
assert abs(surface_full / (c_sat + rise) - 1) < 0.01

# Bubbles pin the wall at saturation: boundary-value solve for the flux
m = 50
h = delta / m
M = (np.diag(-2 * np.ones(m)) + np.diag(np.ones(m - 1), 1)
     + np.diag(np.ones(m - 1), -1))
M[0, 0] = M[-1, -1] = -3
rhs = np.zeros(m)
rhs[0] = -2 * c_sat
profile = np.linalg.solve(M, rhs)
flux_dissolved = 2 * D * profile[-1] / h
assert abs((1 - flux_dissolved / flux) - gas_fraction) < 1e-8


def critical_bubble(total_tension):
    """Critical radius and barrier, checked by maximizing the work."""
    excess = total_tension - atm
    radius = 2 * gamma / excess
    barrier = 4 * np.pi * gamma * radius**2 / 3

    def minus_work(x):
        r = x * um
        work = 4 * np.pi * r**2 * gamma - 4 * np.pi * r**3 * excess / 3
        return -work / 1e-13
    best = minimize_scalar(minus_work, bounds=(0.05, 10), method="bounded",
                           options={"xatol": 1e-8})
    assert abs(best.x * um / radius - 1) < 1e-4
    assert abs(-best.fun * 1e-13 / barrier - 1) < 1e-6
    return radius, barrier


tension_swept = S * atm + atm           # air plus vapour supply 1 atm
tension_degassed = S * atm + p_vapour
r_swept, W_swept = critical_bubble(tension_swept)
r_degassed, W_degassed = critical_bubble(tension_degassed)
barrier_kT = W_swept / (const.k * temperature)
assert barrier_kT > 1e6

# Sizes of neglected effects
S_thin = flux * 50 * um / (D * c_sat)
S_thick = flux * 200 * um / (D * c_sat)
S_full = surface_full / c_sat
S_warm = flux * delta / (D_warm * c_sat_warm)
S_salt = S * 10**(salting * salt)
film_loss = hydrogen_in_film / (2 * nu)
peclet = rate * delta / D
copper_drop = (rate / V_m) * delta / D_copper
assert peclet < 1e-4 and film_loss < 0.01
assert copper_drop < c_copper
changes = {"thin": abs(S_thin - S), "thick": abs(S_thick - S),
           "bulk": abs(S_full - S), "warm": abs(S_warm - S),
           "salt": abs(S_salt - S)}
ranked = sorted(changes, key=changes.get, reverse=True)
assert set(ranked[:3]) == {"thick", "bulk", "thin"}

print("INPUTS (material and bath values are rough)")
print(f"growth rate                     {rate*hour/um:.1f} um/h")
print(f"diffusion layer                 {delta/um:.0f} um")
print(f"H2 per Cu atom                  {nu:.0f}")
print(f"Cu molar volume                 {V_m*1e6:.1f} cm3/mol")
print(f"H2 diffusivity, 25 C            {D:.1e} m2/s")
print(f"H2 solubility at 1 atm, 25 C    {c_sat:.2f} mol/m3")
print(f"surface tension                 {gamma:.2f} N/m")
print(f"water vapour pressure           {p_vapour/atm:.2f} atm")
print(f"plated area per bath volume     {loading:.0f} 1/m")
print("MAIN RESULT (hydrogen-free bulk)")
print(f"H2 flux                         {flux:.2e} mol/(m2 s)")
print(f"surface H2 concentration        {rise:.2f} mol/m3")
print(f"saturation ratio S              {S:.2f}")
print(f"supersaturation S-1             {100*(S-1):.0f} %")
print(f"growth rate giving S=1          {rate_threshold*hour/um:.2f} um/h")
print(f"time to 90% of steady value     {time_90:.2f} s")
print("BUBBLES")
print(f"total gas tension, air-swept    {tension_swept/atm:.2f} atm")
print(f"critical radius, air-swept      {r_swept/um:.2f} um")
print(f"total gas tension, degassed     {tension_degassed/atm:.2f} atm")
print(f"critical radius, degassed       {r_degassed/um:.2f} um")
print(f"barrier, air-swept              {barrier_kT:.1e} kT")
print(f"gas share if surface at S=1     {100*gas_fraction:.0f} %")
print("NEGLECTED EFFECTS")
print(f"S for 50 um layer, same rate    {S_thin:.2f}")
print(f"S for 200 um layer, same rate   {S_thick:.2f}")
print(f"time to saturate unstripped bath {time_fill/60:.1f} min")
print(f"bulk H2 at that time (model)    {bulk_full:.3f} mol/m3")
print(f"S at that time (model)          {S_full:.2f}")
print(f"50 C inputs: diffusivity        {D_warm:.1e} m2/s")
print(f"50 C inputs: solubility         {c_sat_warm:.2f} mol/m3")
print(f"S at 50 C, same rate and layer  {S_warm:.2f}")
print(f"salt concentration              {salt:.1f} mol/L")
print(f"salting-out coefficient         {salting:.2f} L/mol")
print(f"S with salting-out              {S_salt:.2f}")
print(f"assumed H kept per Cu atom      {hydrogen_in_film:.2f}")
print(f"H2 flux lost to film            {100*film_loss:.1f} %")
print(f"Peclet number at growth rate    {peclet:.1e}")
print("COPPER SUPPLY")
print(f"copper-complex diffusivity      {D_copper:.1e} m2/s")
print(f"copper in bath                  {c_copper:.0f} mol/m3")
print(f"copper drop across layer        {copper_drop:.1f} mol/m3")
print("CHECKS")
print(f"Cu molar volume from fcc cell   {V_fcc*1e6:.2f} cm3/mol")
print(f"independent balanced reactions  {free_reactions}")
print(f"steady surface H2 (model)       {steady_numeric:.4f} mol/m3")
print(f"largest transient deviation     {100*transient_error:.3f} %")
print("all tests passed")
```

Running it gives:

```
INPUTS (material and bath values are rough)
growth rate                     2.0 um/h
diffusion layer                 100 um
H2 per Cu atom                  1
Cu molar volume                 7.1 cm3/mol
H2 diffusivity, 25 C            5.0e-09 m2/s
H2 solubility at 1 atm, 25 C    0.80 mol/m3
surface tension                 0.07 N/m
water vapour pressure           0.03 atm
plated area per bath volume     20 1/m
MAIN RESULT (hydrogen-free bulk)
H2 flux                         7.82e-05 mol/(m2 s)
surface H2 concentration        1.56 mol/m3
saturation ratio S              1.96
supersaturation S-1             96 %
growth rate giving S=1          1.02 um/h
time to 90% of steady value     1.70 s
BUBBLES
total gas tension, air-swept    2.96 atm
critical radius, air-swept      0.71 um
total gas tension, degassed     1.99 atm
critical radius, degassed       1.40 um
barrier, air-swept              3.6e+07 kT
gas share if surface at S=1     49 %
NEGLECTED EFFECTS
S for 50 um layer, same rate    0.98
S for 200 um layer, same rate   3.91
time to saturate unstripped bath 8.5 min
bulk H2 at that time (model)    0.797 mol/m3
S at that time (model)          2.95
50 C inputs: diffusivity        8.0e-09 m2/s
50 C inputs: solubility         0.70 mol/m3
S at 50 C, same rate and layer  1.40
salt concentration              0.5 mol/L
salting-out coefficient         0.15 L/mol
S with salting-out              2.32
assumed H kept per Cu atom      0.01
H2 flux lost to film            0.5 %
Peclet number at growth rate    1.1e-05
COPPER SUPPLY
copper-complex diffusivity      5.0e-10 m2/s
copper in bath                  40 mol/m3
copper drop across layer        15.6 mol/m3
CHECKS
Cu molar volume from fcc cell   7.08 cm3/mol
independent balanced reactions  2
steady surface H2 (model)       1.5649 mol/m3
largest transient deviation     0.013 %
all tests passed
```
